# Can faster heating make a spike-annealed junction arbitrarily shallow?: a numerical check

```python
"""
Result under test: a spike anneal with linear heating rate R and a fixed
cooling curve has diffusion budget B(R) = K/R + B_down. Fast heating removes
only K/R, so the junction depth tends to a floor set by cooling.
Symbols: D(T) Arrhenius diffusivity, K = integral of D over temperature,
B = integral of D over time, theta = k*T_peak/E, s0 = initial Gaussian width.
Lengths of the dopant problem are in nm; the heat problem is in SI units.
Model parameters are round numbers and represent no named material.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import exp1

k_eV = constants.k / constants.e
T_peak, T_start, E_act, D_peak = 1320.0, 900.0, 3.5, 50.0
thickness, emissivity, heat_capacity = 775e-6, 0.7, 2.2e6
alpha = 1.0e-5                        # thermal diffusivity, m^2/s
s0, dose, background = 5.0, 2.0, 1e-3  # nm, nm^-2, nm^-3


def diffusivity(T):
    return D_peak * np.exp(-(E_act / k_eV) * (1 / T - 1 / T_peak))


# ---------- derived formulas ----------
theta = k_eV * T_peak / E_act
z = 1 / theta
K = D_peak * T_peak * (1 - z * np.exp(z) * exp1(z))
K_series = D_peak * T_peak * theta * (1 - 2 * theta + 6 * theta**2)
loss = 2 * emissivity * constants.sigma / (heat_capacity * thickness)
R_cool = loss * T_peak**4
B_down = D_peak * T_peak * theta / R_cool * (1 + 2 * theta + 2 * theta**2)
R_equal = K / B_down


def log_term(B):
    return np.log(2 * dose**2 / (np.pi * (s0**2 + 2 * B) * background**2))


def depth(B):
    return np.sqrt((s0**2 + 2 * B) * log_term(B))


def budget(R):
    return K / R + B_down


# ---------- heating and cooling budgets by integration in time ----------
def cool(T_wall):
    def rhs(t, y):
        return [-loss * (y[0]**4 - T_wall**4), diffusivity(y[0])]
    return solve_ivp(rhs, (0, 30), [T_peak, 0.0], rtol=1e-9, atol=1e-11,
                     dense_output=True)


cold = cool(0.0)
B_cold, B_wall = cold.y[1, -1], cool(300.0).y[1, -1]
assert abs(B_cold / B_down - 1) < 1e-4
assert 0 < B_wall / B_down - 1 < 0.01
for R in (50.0, 250.0, 1000.0):
    t_up = (T_peak - T_start) / R
    B_time = quad(lambda t: diffusivity(T_start + R * t), 0, t_up,
                  epsabs=1e-11, epsrel=1e-10)[0]
    assert abs(B_time * R / K - 1) < 1e-5
assert abs(K_series / K - 1) < 2e-3   # next term is of order 24 theta^3

# Irregular cooling whose rate never exceeds R_cool must obey the bound.
t = np.linspace(0, 8, 80001)
T_irregular = T_peak - R_cool * (0.65 * t + 0.35 * np.sin(20 * t) / 20)
keep = T_irregular > 600
B_irregular = np.trapezoid(diffusivity(T_irregular[keep]), t[keep]) \
    if hasattr(np, "trapezoid") else np.trapz(
        diffusivity(T_irregular[keep]), t[keep])
B_bound = K / R_cool
assert B_irregular > B_bound and B_cold > B_bound


# ---------- dopant diffusion through the actual temperature history ----------
def simulated_depth(R):
    dx, dt, n = 0.2, 0.005, 450
    x = (np.arange(n) + 0.5) * dx
    C = 2 * dose / (np.sqrt(2 * np.pi) * s0) * np.exp(-x**2 / (2 * s0**2))
    steps = []
    if np.isfinite(R):
        duration = (T_peak - T_start) / R
        m = int(np.ceil(duration / dt))
        h = duration / m
        steps += [(h, T_start + R * (i + 0.5) * h) for i in range(m)]
    T_mid = cold.sol((np.arange(1600) + 0.5) * dt)[0]
    steps += [(dt, T) for T in T_mid]
    diagonal = np.full(n, -2.0)
    diagonal[0] = diagonal[-1] = -1.0      # no flux through either end
    for h, T in steps:
        r = diffusivity(T) * h / (2 * dx**2)
        right = C + r * diagonal * C
        right[1:] += r * C[:-1]
        right[:-1] += r * C[1:]
        band = np.zeros((3, n))
        band[0, 1:] = band[2, :-1] = -r
        band[1] = 1 - r * diagonal
        C = solve_banded((1, 1), band, right)
    i = np.where(C > background)[0][-1]
    part = np.log(C[i] / background) / np.log(C[i] / C[i + 1])
    assert abs(C.sum() * dx / dose - 1) < 1e-6
    return x[i] + part * dx


sim_250, sim_inf = simulated_depth(250.0), simulated_depth(np.inf)
assert abs(sim_250 - depth(budget(250.0))) < 0.03
assert abs(sim_inf - depth(B_down)) < 0.03
assert sim_inf > depth(0.0) + 1.0

# Depth grows with budget, and its excess over the floor falls as 1/R.
slope = (log_term(B_down) - 1) / depth(B_down)
numeric_slope = (depth(B_down + 1e-3) - depth(B_down - 1e-3)) / 2e-3
assert abs(slope / numeric_slope - 1) < 1e-6
B_range = np.linspace(0, budget(50.0), 200)
assert np.all(np.diff(depth(B_range)) > 0) and np.all(log_term(B_range) > 1)
excess_1000 = depth(budget(1000.0)) - depth(B_down)
assert abs(slope * K / 1000 / excess_1000 - 1) < 0.06  # second order in 1/R


# ---------- heat conduction: flux on front face, insulated back face ----------
def slab(gradient, time_on, dt, steps, n=801):
    """Front and back temperature rise; gradient = flux / conductivity."""
    dx = thickness / (n - 1)
    r = alpha * dt / dx**2
    band = np.zeros((3, n))
    band[0, 1:] = band[2, :-1] = -r
    band[0, 1] = band[2, -2] = -2 * r
    band[1] = 1 + 2 * r
    rise, front = np.zeros(n), [0.0]
    for i in range(steps):
        right = rise.copy()
        if (i + 0.5) * dt < time_on:
            right[0] += 2 * r * dx * gradient
        rise = solve_banded((1, 1), band, right)
        front.append(rise[0])
    return np.array(front), rise[-1]


def front_back(R):
    return R * thickness**2 / (2 * alpha)


front, back = slab(thickness * 250.0 / alpha, 1.0, 1e-4, 800)
assert abs((front[-1] - back) / front_back(250.0) - 1) < 1e-3
assert abs((front[-1] - front[-2]) / 1e-4 / 250.0 - 1) < 1e-3

# Surface pulse: budgets of heating and of cooling, the latter cut off at three
# pulse durations after the start. With this cutoff both scale with duration.
rise_peak = T_peak - T_start
pulse_up = quad(lambda w: 2 * w * diffusivity(T_start + rise_peak * w),
                0, 1)[0]
pulse_down = quad(lambda w: 2 * w * diffusivity(
    T_start + rise_peak * (np.sqrt(1 + w * w) - w)), 0, np.sqrt(2))[0]
for t_pulse in (1e-3, 0.5e-3):
    gradient = rise_peak / 2 * np.sqrt(np.pi / (alpha * t_pulse))
    dt = t_pulse / 2000
    front, back = slab(gradient, t_pulse, dt, 6000)
    D_t = diffusivity(T_start + front)
    areas = (D_t[1:] + D_t[:-1]) / 2 * dt
    assert abs(front[2000] / rise_peak - 1) < 0.01
    assert abs(areas[:2000].sum() / (pulse_up * t_pulse) - 1) < 0.05
    assert abs(areas[2000:].sum() / (pulse_down * t_pulse) - 1) < 0.05

# ---------- printed example ----------
print(f"peak temperature {T_peak:.0f} K, ramp start {T_start:.0f} K")
print(f"activation energy {E_act:.1f} eV, D at peak {D_peak:.0f} nm^2/s")
print(f"wafer thickness {thickness*1e6:.0f} um, emissivity {emissivity:.1f}")
print(f"heat capacity per volume {heat_capacity:.1e} J/(m^3 K)")
print(f"thermal diffusivity {alpha:.1e} m^2/s")
print(f"initial width s0 {s0:.1f} nm, dose {dose*1e14:.1e} cm^-2")
print(f"background concentration {background*1e21:.1e} cm^-3")
print(f"theta = k T_peak / E: {theta:.5f}")
print(f"temperature window theta*T_peak: {theta*T_peak:.2f} K")
print(f"K exact {K:.2f}, K three-term series {K_series:.2f} nm^2 K/s")
print(f"initial radiative cooling rate {R_cool:.2f} K/s")
print(f"B_down formula {B_down:.3f} nm^2, time integration {B_cold:.3f} nm^2")
print(f"B_down with 300 K walls {B_wall:.3f} nm^2")
print(f"lower bound K/R_cool {B_bound:.3f} nm^2")
print(f"irregular cooling budget {B_irregular:.3f} nm^2")
print(f"ramp with equal heating and cooling budgets {R_equal:.2f} K/s")
print(f"as-implanted junction depth {depth(0.0):.2f} nm")
print("ramp K/s | B_up nm^2 | B total nm^2 | depth nm | front-back K")
for R in (50.0, 150.0, 250.0, 500.0, 1000.0):
    print(f"{R:.0f} | {K/R:.3f} | {budget(R):.3f} | "
          f"{depth(budget(R)):.2f} | {front_back(R):.1f}")
print(f"infinite (formal) | 0 | {B_down:.3f} | {depth(B_down):.2f} | -")
print(f"simulated depth at 250 K/s {sim_250:.2f} nm")
print(f"simulated depth, cooling only {sim_inf:.2f} nm")
print(f"floor minus as-implanted depth {depth(B_down)-depth(0.0):.2f} nm")
print(f"Gaussian width at floor {np.sqrt(s0**2+2*B_down):.2f} nm")
print(f"logarithm L at floor {log_term(B_down):.3f}")
print(f"slope d(depth)/dB at floor {slope:.4f} nm^-1")
print(f"excess depth at 1000 K/s: actual {excess_1000:.3f} nm, "
      f"1/R law {slope*K/1000:.3f} nm")
B_double = K / 250 + B_down / 2
print(f"250 K/s with doubled cooling rate: B {B_double:.3f} nm^2, "
      f"depth {depth(B_double):.2f} nm")
print(f"1 ms surface pulse: heating budget {pulse_up*1e-3:.5f} nm^2")
print(f"1 ms surface pulse: cooling budget {pulse_down*1e-3:.5f} nm^2")
print(f"1 ms surface pulse: depth "
      f"{depth((pulse_up+pulse_down)*1e-3):.3f} nm")
print("tests ok")
```

Printed output:

```
peak temperature 1320 K, ramp start 900 K
activation energy 3.5 eV, D at peak 50 nm^2/s
wafer thickness 775 um, emissivity 0.7
heat capacity per volume 2.2e+06 J/(m^3 K)
thermal diffusivity 1.0e-05 m^2/s
initial width s0 5.0 nm, dose 2.0e+14 cm^-2
background concentration 1.0e+18 cm^-3
theta = k T_peak / E: 0.03250
temperature window theta*T_peak: 42.90 K
K exact 2017.62, K three-term series 2019.15 nm^2 K/s
initial radiative cooling rate 141.35 K/s
B_down formula 16.193 nm^2, time integration 16.193 nm^2
B_down with 300 K walls 16.243 nm^2
lower bound K/R_cool 14.273 nm^2
irregular cooling budget 21.836 nm^2
ramp with equal heating and cooling budgets 124.60 K/s
as-implanted junction depth 16.98 nm
ramp K/s | B_up nm^2 | B total nm^2 | depth nm | front-back K
50 | 40.352 | 56.545 | 36.83 | 1.5
150 | 13.451 | 29.644 | 29.49 | 4.5
250 | 8.070 | 24.263 | 27.72 | 7.5
500 | 4.035 | 20.228 | 26.30 | 15.0
1000 | 2.018 | 18.210 | 25.55 | 30.0
infinite (formal) | 0 | 16.193 | 24.78 | -
simulated depth at 250 K/s 27.72 nm
simulated depth, cooling only 24.78 nm
floor minus as-implanted depth 7.80 nm
Gaussian width at floor 7.58 nm
logarithm L at floor 10.700
slope d(depth)/dB at floor 0.3915 nm^-1
excess depth at 1000 K/s: actual 0.775 nm, 1/R law 0.790 nm
250 K/s with doubled cooling rate: B 16.167 nm^2, depth 24.77 nm
1 ms surface pulse: heating budget 0.00874 nm^2
1 ms surface pulse: cooling budget 0.00128 nm^2
1 ms surface pulse: depth 16.985 nm
tests ok
```
